# Nitrogen content of gamma-prime iron nitride from independent interstitial sites

Gamma-prime iron nitride has an fcc iron lattice with nitrogen in octahedral sites. A cubic cell holds four Fe atoms and four such sites. In perfect Fe$_4$N the site at the cell centre is filled; call it the ordered site, o. The three sites at the edge midpoints are empty; call them disorder sites, d. A real crystal at temperature $T$ has some vacancies on o and some atoms on d.

The nitride is in local equilibrium with ideal NH$_3$ and H$_2$. The gas is described by the nitriding potential

$$r=\frac{p_{\rm NH_3}}{p_{\rm H_2}^{3/2}},$$

in bar$^{-1/2}$. The iron lattice is rigid, a site holds at most one N atom, and filling a site of type $s$ costs a free energy $f_s$ that does not depend on the other sites. Parts (d) and (e) examine this last assumption. Gamma-prime is stable for $r_1<r<r_2$, between ferrite and epsilon nitride; these limits are inputs.

The numerical example uses round model parameters in the rough regime of gas nitriding: $T=800$ K, with $kT=0.06894$ eV, $r_1=0.3$ and $r_2=2$ bar$^{-1/2}$. The affinities, defined in (a), are $K_o=200$ and $K_d=0.001$ bar$^{1/2}$.

**(a) Find the occupancy of each site type as a function of $r$.**

Nitrogen enters by NH$_3\rightleftharpoons$ N(site) + $\frac32$H$_2$. Equilibrium therefore requires

$$\mu_N=\mu_{\rm NH_3}-\tfrac32\mu_{\rm H_2}.$$

For ideal gases $\mu_i=\mu_i^\circ+kT\ln(p_i/p^\circ)$, with $p^\circ=1$ bar. The pressures combine as $(p_{\rm NH_3}/p^\circ)(p_{\rm H_2}/p^\circ)^{-3/2}=r\sqrt{p^\circ}$, so

$$\mu_N=\mu_N^\circ+kT\ln(r\sqrt{p^\circ}),\qquad \mu_N^\circ=\mu_{\rm NH_3}^\circ-\tfrac32\mu_{\rm H_2}^\circ .$$

An empty site has weight 1 and a filled site has weight $e^{(\mu_N-f_s)/kT}=K_sr$, where

$$K_s=\sqrt{p^\circ}\,e^{(\mu_N^\circ-f_s)/kT}.$$

Because the sites are independent, the grand sum of a cell is a product, $\Xi=(1+K_or)(1+K_dr)^3$. The mean occupancy of one site is the weight of its filled state divided by the sum of its two weights:

$$\theta_s=\frac{K_sr}{1+K_sr}.$$

This is a Langmuir isotherm in $r$ for each site type.

The same law follows from a closed system, in which uptake changes the gas. Let $m_o=1$ and $m_d=3$ be the sites per cell. If $A$ molecules of NH$_3$ and $H$ of H$_2$ per cell are present initially, then after uptake

$$n_A=A-\sum_s m_s\theta_s,\qquad n_H=H+\tfrac32\sum_s m_s\theta_s .$$

Stirling's formula for the arrangements on each site type gives, up to a constant and with pressures in bar,

$$\frac{G}{kT}=\sum_s m_s\left[\theta_s\ln\theta_s+(1-\theta_s)\ln(1-\theta_s)-\theta_s\ln K_s\right]+n_A\ln p_{\rm NH_3}+n_H\ln p_{\rm H_2}.$$

At fixed total pressure the terms from the changing logarithms cancel, since $\sum_i n_i\,d\ln p_i=n\sum_i dx_i=0$ for mole fractions $x_i$ and total amount $n$. Setting the derivative with respect to $\theta_s$ to zero and dividing by $m_s$ leaves

$$\ln\frac{\theta_s}{1-\theta_s}-\ln K_s-\ln p_{\rm NH_3}+\tfrac32\ln p_{\rm H_2}=0,$$

so $\theta_s/(1-\theta_s)=K_sr$ again, with $r$ taken in the final gas.

A direct minimization of $G$ tests this. With $K_o=20$ and $K_d=0.05$ bar$^{1/2}$, a total pressure of 2 bar, $A=5$ and $H=4$, the final pressures are 0.8354 bar of NH$_3$ and 1.1646 bar of H$_2$. Hence $r=0.6646$ bar$^{-1/2}$. The minimum lies at $\theta_o=0.9300$ and $\theta_d=0.0322$, and the isotherms give the same values.

**(b) At what nitriding potential is the composition Fe$_4$N, and how many defects does the crystal then hold?**

Let $y$ be the number of N atoms per Fe atom. Define the vacancies per cell, $v=1-\theta_o$, and the disorder atoms per cell, $i=3\theta_d$. Then

$$y=\frac{\theta_o+3\theta_d}{4}=\frac14+\frac{i-v}{4}.$$

The composition is Fe$_4$N when $i=v$; the defects need not vanish. This condition reads

$$\frac{3K_dr}{1+K_dr}=\frac{1}{1+K_or}.$$

Cross-multiplication gives $3K_dr+3K_oK_dr^2=1+K_dr$, or

$$3K_oK_dr^2+2K_dr-1=0.$$

Its positive root is $r^*=[-K_d+\sqrt{K_d^2+3K_oK_d}]/(3K_oK_d)$. Multiplying numerator and denominator by $K_d+\sqrt{K_d^2+3K_oK_d}$ turns the numerator into $3K_oK_d$, which cancels:

$$r^*=\frac{1}{K_d+\sqrt{K_d^2+3K_oK_d}} .$$

The number of defects of each kind per cell is

$$\delta=\frac{1}{1+K_or^*}\approx\sqrt{\frac{3K_d}{K_o}}\qquad(K_o\gg K_d),$$

where the approximation uses $r^*\approx1/\sqrt{3K_oK_d}$ and $K_or^*\gg1$.

In the example $3K_oK_d=0.6$, so $r^*=1/(0.001+\sqrt{0.600001})=1.289$ bar$^{-1/2}$. Then $\delta=1/(1+200\times1.2893)=0.00386$. The simple square root gives 0.00387. About one cell in 260 has a vacancy, and equally many disorder atoms restore the nitrogen count.

**(c) How wide is the composition range, and does independence alone make it narrow?**

From (a), $r\,d\theta_s/dr=K_sr/(1+K_sr)^2=\theta_s(1-\theta_s)$. Therefore

$$\frac{dy}{d\ln r}=\frac{\theta_o(1-\theta_o)+3\theta_d(1-\theta_d)}{4}.$$

The slope is positive, so $y$ rises steadily with $r$. At $r^*$, where $\theta_o=1-\delta$ and $\theta_d=\delta/3$,

$$\left.\frac{dy}{d\ln r}\right|_{r^*}=\frac{\delta(1-\delta)+\delta(1-\delta/3)}{4}=\frac{\delta}{2}-\frac{\delta^2}{3}.$$

Few defects thus mean a flat curve: the ordered sites are nearly saturated, and the disorder sites stay nearly empty because their affinity is low. In the example the slope is 0.0019.

When both defects are rare, $v\approx1/(K_or)$ and $i\approx3K_dr$. Both equal $\delta$ at $r^*$ to this order, so $v\approx\delta r^*/r$ and $i\approx\delta r/r^*$. It follows that

$$y-\frac14\approx\frac{\delta}{4}\left(\frac{r}{r^*}-\frac{r^*}{r}\right)=\frac{\delta}{2}\sinh\left(\ln\frac{r}{r^*}\right).$$

Vacancies control the nitrogen-poor side and disorder atoms the nitrogen-rich side.

The flattest point is not quite $r^*$. Put $a=1/(K_or)$ and $b=3K_dr$. To second order the bracket in the slope is $a-2a^2+b-2b^2/3$. Since $da/d\ln r=-a$ and $db/d\ln r=b$, its minimum satisfies

$$-a+4a^2+b-\tfrac43b^2=0.$$

Let $r_0=1/\sqrt{3K_oK_d}$ and $\delta_0=\sqrt{3K_d/K_o}$. Then $a=\delta_0e^{-u}$ and $b=\delta_0e^{u}$, with $u=\ln(r/r_0)$. To leading order $2\delta_0u+\frac83\delta_0^2=0$, so $u=-\frac43\delta_0$. The formula for $r^*$ gives $\ln(r^*/r_0)\approx-K_dr_0=-\delta_0/3$. The flattest point therefore lies below $r^*$ by the fraction $\delta_0$, or 0.4%. The computed positions, 1.2843 and 1.2893 bar$^{-1/2}$, agree with this.

The isotherms give the following values in the example:

| $r$ (bar$^{-1/2}$) | $v$ | $i$ | $y$ |
|---|---|---|---|
| 0.30 | 0.01639 | 0.00090 | 0.2461 |
| 1.00 | 0.00498 | 0.00300 | 0.2495 |
| 1.289 | 0.00386 | 0.00386 | 0.2500 |
| 2.00 | 0.00249 | 0.00599 | 0.2509 |

At the lower edge, for instance, $K_or=60$, so $v=1/61=0.01639$ and $y=0.25+(0.00090-0.01639)/4=0.2461$. The range is 0.0047 in N/Fe, although $r$ changes by a factor of nearly seven. The sinh law errs by at most $5.2\times10^{-5}$ in $y$, about 1% of this range.

For any window containing $r^*$, monotonicity and $v,i\ge0$ give the bound

$$y(r_2)-y(r_1)\le\frac{v(r_1)+i(r_2)}{4}<\frac14\left(\frac{1}{K_or_1}+3K_dr_2\right).$$

Two conditions therefore suffice for a narrow range around Fe$_4$N: $K_or_1\gg1$ and $3K_dr_2\ll1$. Together they require $K_o\gg K_d$.

Independence alone does not supply this. Set $K_o=K_d=K$ and keep $r^*$ and the window fixed. Then $y=Kr/(1+Kr)$, and $y=1/4$ at $r^*$ requires $K=1/(3r^*)=0.2585$ bar$^{1/2}$. Now $y$ runs from $0.0776/1.0776=0.072$ to $0.517/1.517=0.341$. The range is 0.269, wider by a factor of 57. The isotherms come from independence; the narrow range comes from the large difference in affinity and the limited window.

Outside the window the formulas still give numbers: $y\to0$ as $r\to0$, and $y\to1$ as $r\to\infty$. They do not describe the stable phase there.

**(d) The four octahedral sites of fcc iron are equivalent before nitrogen orders. How can they have different affinities?**

Let N atoms on neighbouring octahedral sites repel with energy $w$, and let all sites be otherwise alike. The octahedral sites themselves form an fcc lattice, so each has 12 nearest neighbours. Those of a cell centre are the 12 edge midpoints of its cell, all disorder sites. An edge midpoint is shared by four cells, so it has four ordered neighbours; the other eight are disorder sites.

In the perfect crystal an atom on an ordered site has no filled neighbour, while an atom placed on a disorder site has four. Hence $f_d=f_o+4w$ and

$$K_d=K_oe^{-4w/kT}.$$

The affinity difference belongs to the ordered surroundings. For the example,

$$4w=kT\ln\frac{K_o}{K_d}=0.06894\times\ln(2\times10^5)=0.84\ {\rm eV},$$

so $w=0.21$ eV, $w/kT=3.05$ and $e^{w/kT}=21.1$.

This also shows a limit of the model. If order were lost, the surroundings that distinguish the sites would go with it. Fixed $K_o$ and $K_d$ presuppose order and cannot predict a disordering transition. Nor does the energy of the nearest-neighbour repulsion select the Fe$_4$N order. If all N atoms of one (001) layer move from the cell centres to the midpoints of the vertical edges, still no two N atoms are neighbours, so the move costs no energy. At finite temperature the defects lift this degeneracy, but only weakly. Two vacancies and two disorder atoms, each disorder atom beside both vacancies and not beside the other, have weight $(K_d/K_o)^2e^{4w/kT}=K_d/K_o$. This cluster occurs six times per cell in Fe$_4$N and four times when alternate N layers are shifted, which favours Fe$_4$N by about $10^{-5}\,kT$ per cell in the example. So small a preference is not offered as the cause of the real order, which is taken as an input here.

**(e) The same repulsion makes defects interact. What does this do to the isotherms and to the composition?**

A disorder atom beside a vacancy has three filled ordered neighbours instead of four, so its energy is lower by $w$. Relative to the perfect crystal, an isolated vacancy has weight $a=1/(K_or)$ and an isolated disorder atom has weight $q=K_dr$. As neighbours they have weight $aqe^{w/kT}$, against $aq$ for independent defects. A cell has 12 such neighbour pairs, so the leading correction to the logarithm of the grand sum per cell is

$$P=12aq\left(e^{w/kT}-1\right)=12\frac{K_d}{K_o}\left(e^{w/kT}-1\right).$$

The number of vacancies is the derivative with respect to $\ln a$, and that of disorder atoms the derivative with respect to $\ln q$. Each rises by $P$. Their difference, and with it $y$, is unchanged by this term: a bound pair is a nitrogen atom moved from an ordered site to a neighbouring disorder site. Equivalently, $P$ does not depend on $r$.

Repulsion between two disorder atoms gives another second-order term, $12q^2(e^{-w/kT}-1)$, which does change $y$. It lacks the large factor $e^{w/kT}$. At $r^*$, with $q\approx0.0013$, it lowers $i$ by about $24q^2=4\times10^{-5}$, and $y$ by a quarter of that.

For the example $P=12\times5\times10^{-6}\times20.15=0.0012$, which is 31% of $\delta$. A Monte Carlo calculation of the interacting lattice gas, on $14^3$ cells, gives:

| $r$ (bar$^{-1/2}$) | $v$ | $i$ | $y$ |
|---|---|---|---|
| 0.30 | 0.0198 | 0.0033 | 0.2459 |
| 1.289 | 0.0058 | 0.0057 | 0.2500 |
| 2.00 | 0.0043 | 0.0078 | 0.2509 |

At $r^*$ the mean of the two defect numbers exceeds $\delta$ by 0.0019, or 49%. This is more than $P$, because clusters of three also count. A disorder atom beside two vacancies contributes $18a^2q(e^{w/kT}-1)^2\approx1.4\times10^{-4}$ clusters per cell: three disorder sites, each with six pairs of ordered neighbours. A vacancy beside two disorder atoms that are not themselves neighbours contributes $42aq^2(e^{w/kT}-1)^2\approx1.1\times10^{-4}$, since 24 of the 66 pairs among its 12 neighbours are adjacent. Each cluster holds three defects, or 1.5 averaged over the two kinds. The estimate rises to $0.0012+1.5\times0.00025\approx0.0016$. The remaining difference is not resolved here; the estimate omits larger clusters and other higher-order terms.

The isotherm for the disorder sites suffers most at the lower edge, where the calculation gives 3.7 times the independent value of $i$. A simple average explains most of this. If each of the four ordered neighbours is empty with probability $v=0.0164$, the mean weight of a disorder atom is multiplied by

$$\left[1+v(e^{w/kT}-1)\right]^4=(1.33)^4\approx3.1 .$$

The composition is far less sensitive. At the lower edge $y$ falls by $2.4\times10^{-4}$, or 5% of the range found in (c). At the upper edge no shift is resolved above the statistical error of about $10^{-5}$. At $r^*$ the shift is $-4\times10^{-5}$, comparable with the change of $3\times10^{-5}$ between $10^3$ and $14^3$ cells, so its value is uncertain. For these parameters, then, independent sites give a good composition curve but poor defect numbers. Agreement of the isotherms with a measured composition would not establish the separate occupancies.

At the stoichiometric point $r^*$, independence returns slowly as defects become rare. With $R=K_o/K_d$ we have $e^{w/kT}=R^{1/4}$, and for large $R$

$$\frac{P}{\delta}\approx\frac{12R^{-3/4}}{\sqrt3\,R^{-1/2}}=4\sqrt3\,R^{-1/4}.$$

Keeping $K_o$ fixed, raising $R$ to $10^8$ and moving to the new $r^*$ gives a predicted excess of 7%. The calculation gives $9.1\pm2.5$%. This holds at $r^*$ only. At fixed $K_o$ and $r$ the vacancies stay as frequent while $e^{w/kT}$ grows, so the disorder isotherm becomes worse: at $r=0.3$ bar$^{-1/2}$ and $R=10^8$ the average above multiplies $i$ by $(1+99/61)^4\approx47$.

**(f) What do these numbers mean for gas nitriding?**

In weight per cent, with atomic masses 55.845 for Fe and 14.007 for N,

$$c_N=100\,\frac{14.007\,y}{55.845+14.007\,y}.$$

At $y=1/4$ this is $350.2/59.35=5.90$ wt%. The model range runs from 5.81 to 5.92 wt%, a width of 0.11 wt%.

Gas nitriding of iron can be run near 800 K with potentials of roughly this size, and gamma-prime is a narrow phase near 5.9 wt% N. The example lies in that regime, but its affinities were chosen round and were not fitted, so the width is no prediction for a given steel. Alloying elements, which can change both the affinities and the window, are not included.

Real furnaces strain the assumption of equilibrium with the gas, because nitrogen atoms at the surface can also combine and leave as N$_2$. Suppose this lowers the effective potential by 10%. Then $y$ falls by $2.0\times10^{-4}$ at $r^*$ and by $4.7\times10^{-4}$ at the lower edge, the latter being 10% of the model range. In the second case the effective potential leaves the window, so the figure applies only while the nitride persists without being stable.

Temperature acts through the affinities. If the gap $4w$ is a pure energy, $\delta\approx\sqrt3\,e^{-2w/kT}$ gives

$$\frac{d\ln\delta}{dT}=\frac{2w}{kT^2}=\frac{0.42\ {\rm eV}}{0.06894\ {\rm eV}\times800\ {\rm K}}=0.0076\ {\rm K^{-1}}.$$

A rise of 20 K therefore increases $\delta$ by about 15%; the full expression gives 16%. Each value refers to its own $r^*$ and to independent sites. The extra defects found in (e) grow faster with temperature, since $P\approx12\,e^{-3w/kT}$ while $\delta\propto e^{-2w/kT}$, so the total defect number rises by more than this. The width also depends on how $r_1$ and $r_2$ move with temperature, which this model does not supply.

The interaction in (d) and (e) is itself a model. Elastic and longer-range forces between nitrogen atoms are left out, and their effect on the composition has not been estimated here. The remaining computed values are in the numerical output below.

## Computed results

```
temperature 800 K; kT 0.06894 eV
K_o 200 bar^0.5; K_d 0.0010 bar^0.5; ratio 2e+05
window of r: 0.3 to 2.0 bar^-0.5
atomic masses: Fe 55.845, N 14.007 g/mol
closed solid + gas test (separate parameters):
  K_o 20, K_d 0.05 bar^0.5; total 2 bar
  initial NH3 5, H2 4 molecules per cell
  final p(NH3) 0.83536, p(H2) 1.16464 bar
  final r 0.66463 bar^-0.5
  minimized theta_o 0.93003, theta_d 0.03216
  Langmuir  theta_o 0.93003, theta_d 0.03216
independent sites: r (bar^-0.5), vacancies/cell, disorder N/cell, N/Fe, wt% N
  0.3000  0.016393  0.000900  0.246127  5.814
  1.0000  0.004975  0.002997  0.249505  5.890
  1.2893  0.003863  0.003863  0.250000  5.900
  2.0000  0.002494  0.005988  0.250874  5.920
r at N/Fe = 1/4: 1.28933 bar^-0.5; flattest at 1.28430
delta 0.003863 per cell; sqrt(3 K_d/K_o) 0.003873
slope dy/dln r at N/Fe = 1/4: 0.001927
width of N/Fe over window: 0.004747
width in weight: 0.106 wt% N
largest error of sinh law in N/Fe: 5.24e-05
equal affinities: K 0.2585 bar^0.5; width 0.2689 N/Fe
ratio of widths, equal to unequal affinities: 56.6
site free-energy gap 0.8415 eV; w 0.2104 eV
w/kT 3.052; exp(w/kT) 21.15
Monte Carlo, 14^3 cells: r, vacancies/cell, disorder N/cell, N/Fe, its error
  0.3000  0.01978  0.00332  0.245885  1.7e-05
  1.2893  0.00582  0.00567  0.249962  7.1e-06
  2.0000  0.00434  0.00784  0.250874  8.5e-06
N/Fe shifts from independent sites: -2.4e-04, -3.8e-05, +8.4e-07
errors at r*: vacancies 4.2e-05, disorder N 4.2e-05
extra defects of each kind at r*: 0.00188 per cell
single-pair estimate: 0.00121 per cell
excess over delta at r*: 48.7 %
cell-size shift (10^3 minus 14^3) at r*: vacancies -5.4e-05, N/Fe +3.2e-05
rarer defects, K_o/K_d 1e+08: delta 1.73e-04, excess 9.1 +/- 2.5 %
delta at 820 K: 0.004481 (+16.0 %)
10 % lower effective r: N/Fe shift -4.70e-04 at lower edge, -2.03e-04 at r*
```
